APPENDIX. THE PLASMON MEAN FREE PATH TAKEN FOR THE TOTAL: A WRONG ATTEMPT AND ITS REPAIR

The attempt in Section 2 is wrong. It identifies the mean free path for plasmon emission with the total inelastic mean free path of a fast electron in an electron gas, and so leaves out the excitation of electron–hole pairs. For the model of aluminium defined below, its answer is too long by a factor of 2.5 at 50 eV and of 1.4 at 1500 eV. Below the plasmon threshold its answer is infinite, while the mended one is finite.

1. Premises and conventions

The medium is an infinite homogeneous electron gas at zero temperature on a rigid neutralising background. Its electrons have the free mass m and the charge −e, and the units are SI. The gas serves as a model of bulk aluminium, with one parameter, the given plasmon energy ħω_p = 15.8 eV. All numbers below belong to this model. The relations ω_p² = ne²/(ε₀m), k_F = (3π²n)^(1/3) and E_F = ħ²k_F²/(2m) give the density n = 1.81 × 10²³ cm⁻³, the Fermi wave number k_F = 17.5 nm⁻¹ and the Fermi energy E_F = 11.7 eV.

The fast electron is non-relativistic, and its energy E = ħ²k²/(2m) is measured from the bottom of the band. It couples to the density fluctuations of the gas in the first Born approximation. Exchange with the electrons of the gas is left out, apart from the demand that the final state lie above E_F. The energies of the setting run from 50 to 1500 eV.

Let ε(q, ω) be the dielectric function and L = Im(−1/ε) the loss function, which is non-negative for ω > 0. The golden rule gives the rate of inelastic scattering as

Γ = (2/ħ) ∫ [d³q/(2π)³] [e²/(ε₀q²)] L(q, ω),   ħω = (ħ²/2m)(2kq cos θ − q²).   (A1)

Here ħq is the momentum lost, θ is the angle between q and k, and the integral is restricted to 0 < ħω ≤ E − E_F. The mean free path λ is the speed ħk/m divided by Γ. Write d³q = 2πq² dq d(cos θ) and, at fixed q, d(cos θ) = m d(ħω)/(ħ²kq). With the Bohr radius a₀ = 4πε₀ħ²/(me²) this gives

1/λ = [1/(πa₀E)] ∫ (dq/q) ∫ d(ħω) L(q, ω).   (A2)

The reduced variables are x = q/k_F, y = ħω/E_F, κ = k/k_F and p = ħω_p/E_F = 1.35. In them (A2) reads

1/λ = [ħω_p/(2a₀E)] J,   J = [2/(πp)] ∫ (dx/x) ∫ dy L(x, y).   (A3)

The region of integration is fixed by cos θ ≤ 1 and by the exclusion principle:

0 < y ≤ 2κx − x²   and   y ≤ κ² − 1.   (A4)

A pair is made by lifting an electron out of the Fermi sphere. Let u be the component of that electron's initial wave vector along q, in units of k_F, so that −1 ≤ u ≤ 1. The pair costs y = x² + 2xu, and the pair continuum is therefore the region

max(0, x² − 2x) ≤ y ≤ x² + 2x.   (A5)

For a causal response, with 1/ε analytic in the upper half of the frequency plane and ε → 1 − p²/y² at large y, the loss function obeys the f-sum rule

∫₀^∞ y L(x, y) dy = πp²/2   at every x.   (A6)

Now consider a sharp mode y(x) that lies on or above the upper edge of the continuum. By the first condition of (A4) it can be emitted at the wave number x if

κ ≥ K(x) = y(x)/(2x) + x/2,   that is,   k ≥ mω(q)/(ħq) + q/2.   (A7)

The second condition then follows from the identity K² − 1 − y = [(y − x²)/(2x)]² − 1, whose right side is non-negative for y ≥ x² + 2x. The emission threshold is thus the minimum of K over the wave numbers at which the mode exists.

2. The attempt (wrong)

Step 1. At long wavelengths ε = 1 − p²/(y + i0)², and the loss function is a single line,

L₀ = (πp/2) δ(y − p).   (A8)

Take the plasmon to be undispersed, with this position and this weight, wherever it lies above the pair continuum.

Step 2. The line meets the upper edge of the continuum where x² + 2x = p. The plasmon therefore ends at

x₀ = √(1 + p) − 1 = 0.534.   (A9)

Step 3. The function K(x) = p/(2x) + x/2 decreases for x < √p, and x₀ < √p because x₀² = p − 2x₀. Its minimum over x ≤ x₀ is therefore K(x₀) = 1 + x₀ = √(1 + p). The threshold is

E₀ = E_F + ħω_p = 27.5 eV.   (A10)

Step 4. Above E₀ the condition (A7) holds for x_min ≤ x ≤ x₀, where x_min = κ − √(κ² − p) is the smaller root of 2κx − x² = p. Inserting (A8) in (A3) gives J₀ = ln(x₀/x_min). In terms of energies this is Quinn's formula,

1/λ₀ = [ħω_p/(2a₀E)] ln{[√(E_F + ħω_p) − √E_F]/[√E − √(E − ħω_p)]}.   (A11)

Step 5 (wrong). "The line (A8) gives ∫ y L₀ dy = πp²/2, which is the whole of the sum rule. No weight is left for pairs. Hence L = L₀ for x < x₀ and L = 0 elsewhere, and the total mean free path is

λ = λ₀ for E > E₀,   λ = ∞ for E_F < E ≤ E₀."   (A12, wrong)

The wrong answer is then a total inelastic mean free path of 0.837 nm at 50 eV, 1.15 nm at 200 eV and 4.59 nm at 1500 eV, with no inelastic scattering at all below 27.5 eV.

3. The symptom

Lower the energy towards E₀. Then x_min rises to x₀, the logarithm in (A11) goes to zero, and λ₀ diverges. According to (A12), an electron with E = 20 eV, which is 8.33 eV above the Fermi level, would cross any length of the gas without losing energy.

The conservation laws leave that electron open channels. By (A5) the pair continuum reaches down to y = 0 for every x < 2. For any κ > 1 the conditions (A4) admit a range of positive y at each of these x. The allowed transfers and the continuum thus overlap in a region of finite area, and the Coulomb factor in (A1) is non-zero throughout it. An infinite mean free path over an energy window of width ħω_p shows that these transitions have been dropped.

The sum rule shows that the defect extends above the threshold. Insert the loss function of Step 5 in (A6) at any x > x₀. The left side is zero and the right side is πp²/2, so the whole spectral weight is missing at those wave numbers. The fast electron reaches them: for x ≤ κ − 1 the upper edge of the continuum satisfies both conditions of (A4), and every pair of that wave number can be excited. At 50 eV this range extends to κ − 1 = 1.07, and at 1500 eV to 10.3. Both values exceed x₀ = 0.534.

4. The faulty line

The fault is in Step 5. Equation (A6) is a separate statement for each wave number. That the line (A8) exhausts it for x < x₀ says nothing about x > x₀. Where the plasmon has ended, the sum rule requires the full weight to be carried by other excitations, and Step 5 sets that weight to zero.

Since (A3) is linear in L, the rates of the plasmon channel and the pair channel add:

1/λ = 1/λ_pl + 1/λ_pair,   J = J_pl + J_pair.   (A13)

Both terms are non-negative, so λ_pl is an upper bound on λ. Steps 1 to 4 remain valid as a calculation of the plasmon channel for an undispersed line. The energy E₀ is the threshold of that channel, and it is no threshold for inelastic scattering as a whole. The two channels have to share the sum rule at each x, so the repair takes both from one dielectric function.

5. The mended derivation

The dielectric function

Take the random-phase approximation (RPA), ε = 1 − [e²/(ε₀q²)] χ₀. The density response of the free gas is

χ₀ = (n/E_F) ⟨1/(y + i0 − 2xu − x²) − 1/(y + i0 − 2xu + x²)⟩,

where ⟨f⟩ = (3/4) ∫ (1 − u²) f du, taken from −1 to 1, is the average over the Fermi sphere. Combining the two fractions gives

ε(x, y) = 1 − p² ⟨1/[(y + i0 − 2xu)² − x⁴]⟩.   (A14)

This causal response tends to 1 − p²/y² at large y and obeys (A6). Define a₊ = (x² + y)/(2x), a₋ = (x² − y)/(2x) and H(a) = (1 − a²) ln|(a + 1)/(a − 1)|. The integral over u then gives the Lindhard function ε = ε′ + iε″, with

ε′ = 1 + [3p²/(16x³)] [2x + H(a₋) + H(a₊)],

ε″ = [3πp²/(16x³)] [max(0, 1 − a₋²) − max(0, 1 − a₊²)].   (A15)

For y > 0 the imaginary part is positive inside the continuum (A5) and zero outside it. Below the lower edge the denominator in (A14) is negative, so ε > 1 and there is no mode. The loss function therefore consists of the continuum and of any zeros of ε above its upper edge.

The plasmon channel

Above the upper edge the denominator in (A14) is positive and grows with y. Hence ε is real there and rises monotonically towards 1. It has one zero, y_p(x), if it is negative at the edge, and none if it is positive there. On the edge the denominator is 4x²(1 − u)(1 + x − u), and the average gives

ε_edge = 1 − [3p²/(16x²)] [(2 + x) ln(1 + 2/x) − 2].   (A16)

That denominator grows with x, so ε_edge rises monotonically from −∞ to 1 and has a single zero. The plasmon ends at this zero, x_c = 0.739, where its energy is 23.6 eV.

For x < x_c the zero of ε contributes the line

L_pl = (πp/2) g(x) δ(y − y_p(x)),   g(x) = 2/[p ∂ε/∂y] at y = y_p(x).   (A17)

Its share of the sum rule is g y_p/p. The share tends to 1 as x → 0 and is 0.942 at x = x₀. It falls to zero at x_c, because ∂ε/∂y contains ln|a₋ + 1|, which diverges on the edge. For x > x_c the pairs carry the whole sum.

The threshold follows from (A7) with y = y_p(x). Numerical minimisation of K along the branch gives

E_th = E_F (min K)² = 34.6 eV,

with the minimum at x = 0.678. Dispersion has thus raised the threshold above E₀.

All energies of the setting satisfy κ > 1 + x_c, that is, E > 35.3 eV. For such κ the curve y = 2κx − x² lies above the continuum for all x ≤ x_c. Since ε rises with y, the plasmon can be emitted at those x for which ε(x, 2κx − x²) ≥ 0. On this curve the denominator in (A14) is 4x²(κ − u)(κ − u − x). Its reciprocal is convex in x, so ε is concave along the curve. It runs from −∞ at x → 0 to a positive value at x_c and therefore has a single zero x₁ in between. Inserting (A17) in (A3) gives

J_pl = ∫ g(x) dx/x,   taken from x₁ to x_c.   (A18)

For an undispersed line with g = 1, the limits become x_min and x₀, and (A18) reduces to J₀.

The pair channel

Every point of the continuum with y ≤ κ² − 1 also satisfies the first condition of (A4). There are three cases:

(a) For x ≤ κ − 1, y ≤ x² + 2x ≤ 2κx − x².

(b) For κ − 1 ≤ x ≤ κ + 1, the inequality (x − κ)² ≤ 1 gives y ≤ κ² − 1 ≤ 2κx − x².

(c) For x > κ + 1, the lower edge x² − 2x lies above κ² − 1, and there is no such point.

At fixed y, the continuum (A5) extends from x₋ = √(1 + y) − 1 to x₊ = √(1 + y) + 1. The term missing from (A12) is therefore

J_pair = [2/(πp)] ∫ dy ∫ (dx/x) ε″/(ε′² + ε″²),   (A19)

with y running from 0 to κ² − 1 and x from x₋ to x₊. The integrand is positive and does not contain κ, which enters through the upper limit of y. Hence J_pair is positive for every E > E_F and increases with E.

The mended mean free path is

λ = 2a₀E/[ħω_p (J_pl + J_pair)],   (A20)

where J_pl is given by (A18) for κ > 1 + x_c and is zero for E < E_th.

Removal of the symptom

Let E approach E_F, so that y is small throughout (A19). At fixed x between 0 and 2, both terms of ε″ are then present. Since a₊² − a₋² = y, the imaginary part is ε″ = 3πp²y/(16x³), while ε′ tends to the static value ε(x, 0). The inner integral of (A19) becomes linear in y, and the outer one supplies the factor (κ² − 1)²/2. To leading order in E − E_F,

1/λ = (C/a₀) [(E − E_F)/E_F]²,   C = (3p²/32) ∫₀² dx/[x⁴ ε(x, 0)²] = 0.0833.   (A21)

This is the quadratic damping law of a Fermi liquid. The mean free path diverges at the Fermi energy and is finite at the plasmon threshold.

The sum rule also yields a bound on the pair term in closed form. For x_c < x < κ − 1 the whole weight (A6) lies in the continuum, and all of it can be excited. There y ≤ x² + 2x, so

∫ L dy ≥ [∫ y L dy]/(x² + 2x) = πp²/[2x(x + 2)].

Insert this in (A3) and drop the non-negative contributions of all other wave numbers. The result is

J_pair ≥ J_b = p [Φ(κ − 1) − Φ(x_c)],   Φ(x) = (1/4) ln(1 + 2/x) − 1/(2x),   (A22)

since dΦ/dx = 1/[x²(x + 2)]. For κ > 1 + x_c the bound is positive. The sum rule, which Step 5 invoked to discard the pairs, thus sets a floor under their rate.

6. The size of the error

Table A1 lists J₀ from Step 4, the integrals (A18) and (A19) evaluated by numerical quadrature, and the bound (A22). In each row J_pair exceeds J_b, as required.

Table A1. Dimensionless rates for ħω_p = 15.8 eV.

E (eV) | J₀ | J_pl | J_pair | J_b
50 | 0.40 | 0.43 | 0.58 | 0.20
100 | 0.80 | 0.87 | 0.73 | 0.36
200 | 1.16 | 1.25 | 0.79 | 0.42
500 | 1.63 | 1.73 | 0.81 | 0.45
1500 | 2.19 | 2.28 | 0.82 | 0.47

Table A2 converts these to lengths by (A3) and adds one energy below both thresholds. The pair share is J_pair/(J_pl + J_pair), the fraction of inelastic events that create a pair.

Table A2. Mean free paths in nm. The wrong total is λ₀ and the mended total is λ.

E (eV) | λ₀ | λ_pl | λ_pair | λ | λ₀/λ | pair share (%)
20 | ∞ | ∞ | 2.9 | 2.9 | ∞ | all
50 | 0.837 | 0.777 | 0.578 | 0.331 | 2.53 | 57
100 | 0.842 | 0.771 | 0.914 | 0.418 | 2.01 | 46
200 | 1.15 | 1.07 | 1.71 | 0.658 | 1.75 | 39
500 | 2.05 | 1.94 | 4.12 | 1.32 | 1.55 | 32
1500 | 4.59 | 4.40 | 12.2 | 3.23 | 1.42 | 26

The ratio of the wrong answer to the mended one splits into two factors:

λ₀/λ = (J_pl/J₀) × (1 + J_pair/J_pl).   (A23)

The first factor measures the effect of replacing the RPA plasmon by an undispersed line of full weight. At the five energies of Table A1 it lies between 1.04 and 1.09. The second factor is the slip itself. It is 2.34 at 50 eV and 1.36 at 1500 eV, and it is the larger factor at each of the five energies. The discrepancy therefore comes chiefly from Step 5, and less from the undispersed line of Steps 1 to 4.

Among the tabulated energies the error grows towards the low end. At 50 eV pair creation is more frequent than plasmon emission, and the wrong path is more than twice the mended one. The probability of covering a distance d without loss is exp(−d/λ), so the error enters an exponent. For d = 1 nm at 50 eV, the attempt gives a probability of 0.30 and the mended result gives 0.049.

Raising the energy removes the error slowly. For κ ≫ 1, x_min tends to p/(2κ), so J₀ approaches ln(2κx₀/p) and grows logarithmically with E. Since J_pair increases with E, the ratio J_pair/J₀ of the omitted rate to the retained rate falls no faster than 1/ln E. At 1500 eV pairs still account for 26 % of the inelastic events. Within the premises used, namely a homogeneous gas at zero temperature, the RPA, and non-relativistic Born scattering without exchange, the attempt overestimates the mean free path at that energy by 42 %.